\section*{How uncertain is a Gaussian-process emulator halfway between two anneal simulations?}

I am replacing a deterministic process simulator by a Gaussian-process emulator. The output is the boron junction depth $z$ in silicon, and the input is the anneal temperature $T$; the rest of the recipe is fixed. Four runs gave:

\begin{center}
\begin{tabular}{ccc}
Run & $T$ (K) & $z$ (nm) \\
\hline
1 & 1200 & 42.0 \\
2 & 1250 & 52.5 \\
3 & 1290 & 64.0 \\
4 & 1350 & 88.0
\end{tabular}
\end{center}

Before looking at these runs I fixed a linear trend,
\begin{equation}
m(T)=z_r+b\,(T-T_r),
\end{equation}
with the assumed values $z_r=60\,\mathrm{nm}$, $b=0.3\,\mathrm{nm/K}$ and $T_r=1270\,\mathrm{K}$. The remainder $f(T)=z(T)-m(T)$ has a zero-mean Gaussian-process prior with covariance
\begin{equation}
\operatorname{Cov}[f(T),f(T')]=s^2\exp\!\left(-\frac{|T-T'|}{\ell}\right),
\end{equation}
where I assume $s=4\,\mathrm{nm}$ and $\ell=200\,\mathrm{K}$ and keep both fixed. A repeated run returns the same depth, so I treat the runs as noise-free values of $z$.

\begin{enumerate}
\item What depth and what standard deviation does the emulator give midway between runs 2 and 3?
\item Do runs 1 and 4 change that answer?
\item I want the standard deviation to be at most $1\,\mathrm{nm}$ everywhere between runs 2 and 3. How many more runs do I need there, and where?
\end{enumerate}

\subsection*{Answer}

The emulator gives $58.26\,\mathrm{nm}$ with a standard deviation of $1.26\,\mathrm{nm}$. Runs 1 and 4 change neither number. One more run, placed at the midpoint, meets your target.

\textbf{Step 1: predict from the two neighbours.} Write $T_2$ and $T_3$ for the temperatures of runs 2 and 3, $h=T_3-T_2$ for the gap, and $f_2$, $f_3$ for the remainders there. Take a temperature $T=T_2+u$ with $0\le u\le h$, and define the prediction error
\begin{equation}
e=f(T)-w_2f_2-w_3f_3 .
\end{equation}
Choose the weights so that $e$ is uncorrelated with both $f_2$ and $f_3$. After division by $s^2$, these two conditions are
\begin{equation}
\begin{aligned}
w_2+w_3\,e^{-h/\ell}&=e^{-u/\ell},\\
w_2\,e^{-h/\ell}+w_3&=e^{-(h-u)/\ell}.
\end{aligned}
\end{equation}
Subtract $e^{-h/\ell}$ times the second line from the first, then multiply by $e^{h/\ell}/2$. This gives $w_2$, and exchanging $u$ with $h-u$ gives $w_3$:
\begin{equation}
w_2=\frac{\sinh[(h-u)/\ell]}{\sinh(h/\ell)},\qquad
w_3=\frac{\sinh(u/\ell)}{\sinh(h/\ell)} .
\end{equation}

\textbf{Step 2: bring in the outer runs.} Consider a run at $T'=T_2-d$ with $d>0$. The distances from $T'$ to $T_2$, $T$ and $T_3$ are the distances from $T_2$ to the same points, each increased by $d$. Every covariance therefore picks up the same factor:
\begin{equation}
\operatorname{Cov}[e,f(T')]=e^{-d/\ell}\operatorname{Cov}[e,f_2]=0 .
\end{equation}
The same argument, with $f_3$ in place of $f_2$, covers any run above $T_3$.

All these variables are jointly Gaussian, so zero covariance with the set of run values means that $e$ is independent of that set. Given all the runs, $f(T)$ has mean $w_2f_2+w_3f_3$ and variance $\operatorname{Var}(e)$. That settles your second question for fixed $s$, $\ell$ and trend: the outer runs drop out.

\textbf{Step 3: find the variance.} Since $e$ is uncorrelated with $f_2$ and $f_3$, its variance equals its covariance with $f(T)$:
\begin{equation}
\begin{aligned}
\operatorname{Var}(e)
&=s^2\left[1-w_2e^{-u/\ell}-w_3e^{-(h-u)/\ell}\right]\\
&=s^2\,\frac{\cosh(h/\ell)-\cosh[(h-2u)/\ell]}{\sinh(h/\ell)} .
\end{aligned}
\end{equation}
The second line follows by inserting the weights and writing the hyperbolic sines as exponentials. The variance vanishes at $u=0$ and $u=h$, where the depth is known. It is largest where the second hyperbolic cosine is smallest, at $u=h/2$. There
\begin{equation}
\sigma_{\mathrm{mid}}^2
=s^2\,\frac{\cosh(h/\ell)-1}{\sinh(h/\ell)}
=s^2\tanh\!\left(\frac{h}{2\ell}\right),
\label{eq:mid}
\end{equation}
and the two weights are equal:
\begin{equation}
w_2=w_3=\frac{\sinh[h/(2\ell)]}{\sinh(h/\ell)}=\frac{1}{2\cosh[h/(2\ell)]} .
\end{equation}

\textbf{Step 4: put in your numbers.} The gap is $h=40\,\mathrm{K}$ and the midpoint is $1270\,\mathrm{K}$. The ratio $h/(2\ell)=0.10$ is a pure number, kelvin over kelvin. The remainders at the neighbours are
\begin{equation}
\begin{aligned}
f_2&=52.5\,\mathrm{nm}-54\,\mathrm{nm}=-1.5\,\mathrm{nm},\\
f_3&=64.0\,\mathrm{nm}-66\,\mathrm{nm}=-2.0\,\mathrm{nm}.
\end{aligned}
\end{equation}
Each weight is $0.4975$, so the mean remainder at the midpoint is
\begin{equation}
0.4975\,(f_2+f_3)=-1.741\,\mathrm{nm}.
\end{equation}
Adding the trend, which is $60\,\mathrm{nm}$ there, gives the predicted depth
\begin{equation}
\bar z_{\mathrm{mid}}=58.26\,\mathrm{nm}.
\end{equation}
The trend is fixed and adds no variance, so
\begin{equation}
\sigma_{\mathrm{mid}}
=4\,\mathrm{nm}\times\sqrt{\tanh(0.10)}
=1.26\,\mathrm{nm}.
\end{equation}
This is the uncertainty about what the simulator would return, under your assumed covariance. The difference between the simulator and a real wafer is not part of the model.

\textbf{Step 5: choose the next run.} Let $\delta=1\,\mathrm{nm}$ be your target. The midpoint is the worst place in a gap, so it is enough to require $\sigma_{\mathrm{mid}}\le\delta$. For $\delta<s$, equation \eqref{eq:mid} then gives
\begin{equation}
h\le h_{\max}=2\ell\,\operatorname{artanh}\!\left(\frac{\delta^2}{s^2}\right)
=25.0\,\mathrm{K}.
\end{equation}
Your present gap is wider than this, so at least one more run is needed. A run at $1270\,\mathrm{K}$ leaves two gaps of $20\,\mathrm{K}$, both narrower than $h_{\max}$. By Step 2, each new gap can be treated on its own. The largest standard deviation between runs 2 and 3 becomes
\begin{equation}
\sigma_{\mathrm{new}}=s\sqrt{\tanh\!\left(\frac{h}{4\ell}\right)}
=0.894\,\mathrm{nm},
\end{equation}
which meets the target. You know this before starting the run, because the variance depends on where the runs are and not on the depths they return.

The midpoint is the best position for a single extra run, since it makes the wider of the two new gaps as narrow as possible. Its benefit has a limit, though. With $t=\tanh[h/(4\ell)]$, the double-angle formula $\tanh[h/(2\ell)]=2t/(1+t^2)$ gives
\begin{equation}
\frac{\sigma_{\mathrm{new}}^2}{\sigma_{\mathrm{mid}}^2}=\frac{1+t^2}{2}>\frac12 .
\end{equation}
Halving a gap therefore cuts the worst standard deviation by a factor smaller than $\sqrt2$. Here the factor is $1.412$.